# Areas of Fermi-Surface Sections on a Bragg Plane: a numerical check

```python
"""
Two-wave model of a nearly free electron metal.
Result under test: on the Bragg plane k.G = G^2/2 the Fermi-surface sections
of the lower and upper bands differ in area by 4 pi m |V_G| / hbar^2,
provided both bands cut the plane: E_F >= E0 + |V_G|, E0 = hbar^2 G^2 / 8m.
Symbols: G reciprocal vector, V_G Fourier coefficient of the potential,
E_F Fermi energy from the mean potential, kappa wave vector in the plane,
q distance from the plane, C = hbar^2/2m. Units: eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

hbar, e, m = const.hbar, const.e, const.m_e
C = hbar**2 / (2 * m) / e * 1e20
G_len, V_abs, E_F, a_lat = 2.4, 0.4, 7.0, 3.2
E0 = C * G_len**2 / 4
V_G = V_abs * np.exp(0.7j)

# An oblique G and two unit vectors perpendicular to it
g_hat = np.array([1.0, 2.0, 2.0]) / 3
u_hat = np.array([2.0, 1.0, -2.0]) / 3
w_hat = np.cross(g_hat, u_hat)
G_vec = G_len * g_hat


def two_wave_energies(k, coupling):
    """Eigenvalues of the two-wave matrix for an array of wave vectors."""
    H = np.zeros(k.shape[:-1] + (2, 2), dtype=complex)
    H[..., 0, 0] = C * np.sum(k**2, axis=-1)
    H[..., 1, 1] = C * np.sum((k - G_vec)**2, axis=-1)
    H[..., 0, 1] = coupling
    H[..., 1, 0] = np.conj(coupling)
    return np.linalg.eigvalsh(H)


print(f"hbar^2/2m = {C:.5f} eV A^2")
print(f"|G| = {G_len:.2f} 1/A, |V_G| = {V_abs:.2f} eV, E_F = {E_F:.2f} eV")
print(f"E0 = {E0:.4f} eV")
print(f"band edges on plane = {E0-V_abs:.4f}, {E0+V_abs:.4f} eV")

# Areas by counting occupied cells of a grid on the Bragg plane
n_grid, half_width = 500, 1.1
step = 2 * half_width / n_grid
x = -half_width + (np.arange(n_grid) + 0.5) * step
X, Y = np.meshgrid(x, x)
k_plane = G_vec / 2 + X[..., None] * u_hat + Y[..., None] * w_hat
E_plane = two_wave_energies(k_plane, V_G)
delta_A = 4 * np.pi * m * V_abs * e / hbar**2 * 1e-20
print("Counted areas (1/A^2): E_F (eV), lower, upper, difference")
for fermi in (5.0, 5.4, 5.7, 6.0, 7.0, 8.0):
    lower, upper = [np.count_nonzero(E_plane[..., b] < fermi) * step**2
                    for b in (0, 1)]
    if fermi >= E0 + V_abs:
        expected = delta_A
    elif fermi > E0 - V_abs:
        expected = np.pi * (fermi - E0 + V_abs) / C
    else:
        expected = 0.0
    # tolerance: lattice-point counting error at the edge of each disc
    assert abs(lower - upper - expected) < 4e-3
    print(f"  {fermi:.1f}  {lower:.3f}  {upper:.3f}  {lower-upper:.3f}")


def section_radius(q, band, fermi=E_F, strength=lambda kap: V_abs):
    """Radius at which a band reaches the Fermi energy, q off the plane."""
    def gap_to_fermi(kap):
        k = G_vec / 2 + q * g_hat + kap * u_hat
        return two_wave_energies(k, strength(kap))[band] - fermi
    return brentq(gap_to_fermi, 0.0, 1.5, xtol=1e-14, rtol=1e-14)


radii = [section_radius(0.0, b) for b in (0, 1)]
areas = [np.pi * r**2 for r in radii]
assert abs(areas[0] - areas[1] - delta_A) < 1e-9
print(f"radii lower, upper = {radii[0]:.4f}, {radii[1]:.4f} 1/A")
print(f"areas lower, upper = {areas[0]:.4f}, {areas[1]:.4f} 1/A^2")
print(f"4 pi m |V_G|/hbar^2 = {delta_A:.4f} 1/A^2")

# Extremal character of the sections as the cutting plane moves along G
dq = 0.002
curvatures = []
for band, sign in ((0, -1), (1, 1)):
    moved = [np.pi * section_radius(s * dq, band)**2 for s in (-1, 1)]
    curvature = (sum(moved) - 2 * areas[band]) / dq**2
    formula = -np.pi * (2 + sign * C * G_len**2 / V_abs)
    assert abs(curvature / formula - 1) < 5e-3
    curvatures.append(curvature)
assert curvatures[0] > 0 > curvatures[1]
print(f"d2A/dq2 lower, upper = {curvatures[0]:.1f}, {curvatures[1]:.1f}")

# Landau levels for a field along G: eigenvalues of -d2/ds2 + s^2
s = np.linspace(-8, 8, 2001)
ds = s[1] - s[0]
ladder = eigh_tridiagonal(2 / ds**2 + s**2, -np.ones(len(s) - 1) / ds**2,
                          eigvals_only=True, select='i', select_range=(0, 5))
edges = two_wave_energies(G_vec / 2, V_G)
freq = []
for band in (0, 1):
    inverse_field = C * 1e-20 * ladder * e / hbar / (E_F - edges[band])
    freq_levels = 1 / np.mean(np.diff(inverse_field))
    freq_area = hbar * areas[band] * 1e20 / (2 * np.pi * e)
    assert abs(freq_levels / freq_area - 1) < 1e-3
    freq.append(freq_area)
assert abs((freq[0] - freq[1]) / (2 * m * V_abs / hbar) - 1) < 1e-8
print(f"frequencies lower, upper = {freq[0]:.0f}, {freq[1]:.0f} T")
print(f"frequency difference = {freq[0]-freq[1]:.0f} T")

# Further waves along G only
j = np.arange(-5, 5) + 0.5
chain = np.diag(C * (j * G_len)**2) + V_abs * (np.eye(10, k=1)
                                               + np.eye(10, k=-1))
levels = np.linalg.eigvalsh(chain)
split_change = levels[1] - levels[0] - 2 * V_abs
assert abs(split_change / (-2 * V_abs**3 / (8 * E0)**2) - 1) < 0.05
print(f"splitting change, waves along G = {split_change*1e3:.4f} meV")
print(f"mean level shift, waves along G = "
      f"{(levels[0]+levels[1]-2*E0)/2*1e3:.3f} meV")

# Other Bragg planes: hexagonal close-packed many-wave model
b1 = 2 * np.pi / a_lat * np.array([1, 1 / np.sqrt(3), 0])
b2 = 2 * np.pi / a_lat * np.array([0, 2 / np.sqrt(3), 0])
b3 = np.array([0, 0, G_len / 2])


def many_wave_areas(v_atom, fermi, cutoff):
    """Lower and upper section areas; v_atom multiplies structure factors."""
    r = np.arange(-7, 8)
    hkl = np.array(np.meshgrid(r, r, r)).reshape(3, -1).T
    hkl = hkl[np.linalg.norm(hkl @ np.array([b1, b2, b3]), axis=1) < cutoff]
    waves = hkl @ np.array([b1, b2, b3])
    h, k, l = np.moveaxis(hkl[:, None] - hkl[None], -1, 0)
    ring = h * h + h * k + k * k
    active = (((ring == 1) & (abs(l) <= 1)) | ((ring == 0) & (abs(l) == 2)))
    U = v_atom * active * np.cos(np.pi * (h / 3 + 2 * k / 3 + l / 2))
    angles = (np.arange(6) + 0.5) * np.pi / 36
    result = []
    for index in (1, 2):
        squares = []
        for angle in angles:
            direction = np.array([np.cos(angle), np.sin(angle), 0])

            def excess(kap):
                kinetic = C * np.sum((waves + kap * direction)**2, axis=1)
                H = U + np.diag(kinetic)
                return np.linalg.eigvalsh(H)[index] - fermi
            squares.append(brentq(excess, 0.2, 0.8, xtol=1e-9)**2)
        result.append(np.pi * np.mean(squares))
    return np.array(result), len(waves)


small, n_small = many_wave_areas(V_abs, E_F, 5.0)
large, n_large = many_wave_areas(V_abs, E_F, 6.5)
diff_small, diff_large = small[0] - small[1], large[0] - large[1]
assert abs(diff_large / diff_small - 1) < 0.01
other = many_wave_areas(V_abs, 6.5, 5.0)[0]
deviation = diff_small / delta_A - 1
weak = []
for sign in (1, -1):
    A = many_wave_areas(sign * V_abs / 10, E_F, 5.0)[0]
    weak.append((A[0] - A[1]) / (delta_A / 10) - 1)
assert abs(weak[0]) < 0.3 * abs(deviation)
assert weak[0] < 0 < weak[1]
print(f"many-wave model, in-plane lattice constant = {a_lat:.2f} A")
print(f"many-wave areas = {large[0]:.4f}, {large[1]:.4f} 1/A^2")
print(f"many-wave difference = {diff_large:.4f} 1/A^2 ({n_large} waves)")
print(f"shift from {n_small} to {n_large} waves = "
      f"{diff_large-diff_small:.1e} 1/A^2")
print(f"relative to two-wave result = {100*(diff_large/delta_A-1):.1f} %")
print(f"many-wave difference at E_F 6.5 eV = {other[0]-other[1]:.4f} 1/A^2")
print(f"deviation, coefficient +{V_abs/10:.2f} eV = {100*weak[0]:.2f} %")
print(f"deviation, coefficient -{V_abs/10:.2f} eV = {100*weak[1]:.2f} %")

# A coupling that weakens with kappa makes the difference depend on E_F
slope = 0.2


def weakening(kap):
    return V_abs * (1 - slope * kap**2)


varied = []
for fermi in (7.0, 8.0):
    r0, r1 = [section_radius(0.0, b, fermi, weakening) for b in (0, 1)]
    varied.append(np.pi * (r0**2 - r1**2))
assert varied[1] < varied[0] < delta_A
print(f"kappa-dependent |V_G| = {V_abs}(1 - {slope} kappa^2) eV, kappa in 1/A")
print(f"  difference at 7, 8 eV = {varied[0]:.4f}, {varied[1]:.4f} 1/A^2")

# Temperature and field scales
B, T = 10.0, 1.0
cyclotron = hbar * e * B / m / e
kT = const.k * T / e
damping = quad(lambda t: np.cos(2 * np.pi * t * kT / cyclotron)
               / (4 * np.cosh(t / 2)**2), -40, 40, limit=200)[0]
argument = 2 * np.pi**2 * kT / cyclotron
assert abs(damping - argument / np.sinh(argument)) < 1e-7
G_side = np.linalg.norm(b1)
plane_distance = ((G_side**2 + (G_len / 2)**2) / 2
                  - (G_len / 2)**2) / G_side
inverse_length = np.sqrt(e * B / hbar) * 1e-10
assert plane_distance > radii[0]
print(f"field = {B:.0f} T, temperature = {T:.0f} K")
print(f"Landau spacing = {cyclotron*1e3:.4f} meV")
print(f"thermal damping factor = {damping:.3f}")
print(f"k_B T at 300 K = {const.k*300/e:.4f} eV")
print(f"nearest other Bragg plane at kappa = {plane_distance:.4f} 1/A")
print(f"clearance from lower section = {plane_distance-radii[0]:.4f} 1/A")
print(f"inverse magnetic length = {inverse_length:.4f} 1/A")
print("all tests passed")
```

Printed output:

```
hbar^2/2m = 3.80998 eV A^2
|G| = 2.40 1/A, |V_G| = 0.40 eV, E_F = 7.00 eV
E0 = 5.4864 eV
band edges on plane = 5.0864, 5.8864 eV
Counted areas (1/A^2): E_F (eV), lower, upper, difference
  5.0  0.000  0.000  0.000
  5.4  0.259  0.000  0.259
  5.7  0.506  0.000  0.506
  6.0  0.753  0.094  0.659
  7.0  1.578  0.919  0.660
  8.0  2.403  1.743  0.660
radii lower, upper = 0.7087, 0.5406 1/A
areas lower, upper = 1.5779, 0.9183 1/A^2
4 pi m |V_G|/hbar^2 = 0.6597 1/A^2
d2A/dq2 lower, upper = 166.0, -178.6
frequencies lower, upper = 16530, 9619 T
frequency difference = 6910 T
splitting change, waves along G = -0.0664 meV
mean level shift, waves along G = -3.645 meV
many-wave model, in-plane lattice constant = 3.20 A
many-wave areas = 1.6102, 1.0602 1/A^2
many-wave difference = 0.5500 1/A^2 (233 waves)
shift from 99 to 233 waves = 2.7e-06 1/A^2
relative to two-wave result = -16.6 %
many-wave difference at E_F 6.5 eV = 0.5671 1/A^2
deviation, coefficient +0.04 eV = -1.96 %
deviation, coefficient -0.04 eV = 2.07 %
kappa-dependent |V_G| = 0.4(1 - 0.2 kappa^2) eV, kappa in 1/A
  difference at 7, 8 eV = 0.6075, 0.5729 1/A^2
field = 10 T, temperature = 1 K
Landau spacing = 1.1577 meV
thermal damping factor = 0.714
k_B T at 300 K = 0.0259 eV
nearest other Bragg plane at kappa = 0.8161 1/A
clearance from lower section = 0.1074 1/A
inverse magnetic length = 0.0123 1/A
all tests passed
```
